The closure relation and the leading bridge diagram

Statement

Consider a uniform, isotropic, one-component classical fluid in three dimensions, with number density ρ, inverse temperature β and pair potential v(r). The Mayer function f = exp(−βv) − 1 is taken to be bounded and absolutely integrable. Let g be the pair distribution function and h = g − 1. The direct correlation function c is defined by the Ornstein–Zernike equation

h = c + ρ c∗h,   (1)

where ∗ denotes convolution in three dimensions. Then, order by order in ρ,

g = exp(−βv + h − c + b),   (2)

where the bridge function b is the sum of the elementary diagrams defined below. With fᵢⱼ = f(|rᵢ − rⱼ|) and r = |r₁ − r₂|, its expansion begins with

b(r) = (ρ²/2) ∫∫ f₁₃ f₁₄ f₂₃ f₂₄ f₃₄ d³r₃ d³r₄ + O(ρ³).   (3)

For hard spheres of diameter σ and packing fraction η = πρσ³/6, this gives b(0) = −15η² + O(η³). Bond renormalisation turns the f-bonds into h-bonds and reduces the sum to a subclass of diagrams, the skeletons:

b(r) = (ρ²/2) ∫∫ h₁₃ h₁₄ h₂₃ h₂₄ h₃₄ d³r₃ d³r₄ + (h-bond skeletons with three or more field points).   (4)

For the Gaussian-core model with energy scale ε, expanded in βε at fixed βερ, the first term of (4) contains the whole leading order of b, which is (βε)³. Problems 1 to 5 prove the general statements, and Problems 6 to 9 treat this model.

Conventions

A diagram consists of two root points 1 and 2 at fixed positions, n field points and m bonds, with at most one bond between any two points. Its value is ρⁿ/s times the integral, over the positions of the field points, of a product with one factor fᵢⱼ per bond. The symmetry number s counts the permutations of the field points that leave the set of bonds unchanged. A diagram has n!/s distinct labellings, so a sum over diagrams equals the sum over labelled diagrams with weight ρⁿ/n!.

A path is a sequence of adjoining bonds that visits no point twice. A diagram is admissible if it is connected and each field point lies on a path from 1 to 2. The starting point is Mayer's theorem: as a formal power series in ρ, h is the sum of all admissible diagrams, the single bond f₁₂ included.

An admissible diagram is prime if it has at least one field point, has no bond 1–2, and its field points stay connected among themselves when the roots are deleted. A node is a field point through which every path from 1 to 2 passes. An admissible diagram with a node is nodal. A prime diagram without a node is elementary.

Problem 1. Exponentiation

Show that g = exp(−βv) y, where the logarithm of the cavity function y is the sum of all prime diagrams.

Solution. Let Y be the sum of the admissible diagrams that have at least one field point and no bond 1–2. Adding that bond multiplies a value by f₁₂ and changes neither the symmetry number nor admissibility. Mayer's theorem therefore reads h = f + Y + fY, or

g = (1 + f)(1 + Y) = exp(−βv) y,   y = 1 + Y.

Delete the roots from a diagram of Y. Its field points fall into connected groups. A path from 1 to 2 stays within one group, so each group, together with its bonds to the roots, is a prime diagram. Different groups share no integration variable, and the integral factorises.

Let the prime diagrams have values wᵢ and symmetry numbers sᵢ. A diagram made of Mᵢ copies of each prime diagram i has the symmetry number Πᵢ Mᵢ! sᵢ^Mᵢ, because identical copies can be permuted as wholes. Its value is Πᵢ wᵢ^Mᵢ/Mᵢ!. Summing over all Mᵢ ≥ 0, with the empty choice supplying the term 1, gives

y = Πᵢ exp(wᵢ) = exp(Σᵢ wᵢ).   (5)

Problem 2. The nodal sum and the closure

Show that the sum N of the nodal diagrams equals h − c, and deduce (2).

Solution. A nodal diagram is prime: a bond 1–2, or a second group of field points, would provide a path that avoids the node. The prime diagrams thus divide into nodal and elementary ones, and (5) becomes ln y = N + b.

Let C = h − N be the sum of the admissible diagrams without nodes. Deleting a node splits a diagram into a part containing root 1 and a part containing root 2, so all paths meet the nodes in the same order. Cut a nodal diagram at its first node, counted from root 1, and call this point 3. The piece between 1 and 3 is admissible and has no node. The piece between 3 and 2 is an arbitrary admissible diagram. Conversely, each such pair of pieces joins into one nodal diagram whose first node is the joint.

A symmetry fixes the roots and hence each node, so the symmetry numbers of the two pieces multiply. Point 3 contributes a factor ρ and an integration. Therefore

N = ρ C∗h,   that is,   h = C + ρ C∗h.

The relation C = h − ρ C∗h fixes each order of C from the lower orders, and by (1) c obeys the same relation. Hence C = c and N = h − c. Inserting ln y = h − c + b into g = exp(−βv) y proves (2).

Problem 3. The first elementary diagram

Find all elementary diagrams with at most two field points.

Solution. If a root had a single bond, the field point at its other end would be a node. Each root of an elementary diagram is therefore bonded to at least two field points, so n ≥ 2 and b has no term of order ρ.

For n = 2 this requires the bonds 1–3, 1–4, 2–3 and 2–4. The diagram is prime if the bond 3–4 is present, and not otherwise. The paths 1–3–2 and 1–4–2 share no field point, so there is no node. Exchanging 3 and 4 leaves the bonds unchanged, so s = 2. This proves (3).

Problem 4. Hard spheres at zero separation

Evaluate (3) at r = 0 for hard spheres, and check the result against the zero-separation theorem.

Solution. Here f = −1 for r < σ and f = 0 for r > σ. Put V = 4πσ³/3, so that ρV = 8η. Two unit balls with centres a distance u ≤ 2 apart overlap in two caps, of total volume

2π ∫ (1 − x²) dx (from u/2 to 1) = (4π/3) λ(u),   λ(u) = 1 − 3u/4 + u³/16.   (6)

Thus (f∗f)(r) = V λ(r/σ) for r ≤ 2σ. When the roots coincide, the integrand of (3) is f₁₃² f₁₄² f₃₄. It equals −1 if the three distances are all below σ, and vanishes otherwise. The integral is −J, with

J = 3V² ∫₀¹ u² λ(u) du = 3V² (1/3 − 3/16 + 1/96) = (15/32) V².

Then ρ²J = 30η², and

b(0) = −ρ²J/2 + O(ρ³) = −15η² + O(η³).

For the check, the diagrams with at most one field point give h = f + ρ(1 + f)(f∗f) + O(ρ²) and c = f + ρf(f∗f) + O(ρ²). Hence

N = ρ c∗h = ρ f∗f + ρ² f∗[(1 + 2f)(f∗f)] + O(ρ³).

Inside the core f(1 + 2f) = 1, so N(0) = ρV + ρ²J = 8η + 30η² to second order. To this order ln y(0) = N(0) + b(0) = 8η + 15η².

The zero-separation theorem for hard spheres equates ln y(0) to β times the excess chemical potential, whose virial series is 2B₂ρ + (3/2)B₃ρ² + O(ρ³). With the virial coefficients B₂ = V/2 and B₃ = J/3, this also gives 8η + 15η².

Problem 5. Bond renormalisation

Call an elementary diagram a skeleton if adding the bond 1–2 makes it three-connected, meaning that it stays connected when any two points are deleted. Show that b is the sum of all skeletons with h-bonds, and bound the number of bonds of a skeleton from below.

Solution. Trakhtenbrot's decomposition theorem applies to an admissible diagram with field points that is neither a series connection (nodal) nor a parallel connection (not prime), that is, to an elementary diagram. It states that such a diagram arises in a unique way from a skeleton by replacing each bond with an admissible diagram whose roots are the ends of that bond. Conversely, every such replacement gives an elementary diagram.

Work with labelled diagrams. Let the skeleton have n₀ field points and m bonds, and let the inserted diagrams have n₁, …, nₘ field points, making n in all. The labels can be shared among these parts in n!/(n₀! n₁! … nₘ!) ways. The weight ρⁿ/n! therefore becomes the product of the weights of the skeleton and of the inserts. The sum over inserts can then be done on each bond independently, and by Mayer's theorem it gives h on each bond.

In a three-connected diagram each point has at least three bonds, since otherwise deleting its neighbours would isolate it. Without the added bond 1–2, each field point of a skeleton has at least three bonds and each root at least two. Counting bond ends gives

m ≥ (3n + 4)/2.   (7)

The diagram of Problem 3, with the bond 1–2 added, joins all pairs among four points and is three-connected. It is therefore the one skeleton with n = 2, which proves (4).

Problem 6. The Gaussian core with bare bonds

Represent each polymer coil by its centre, and let two centres interact through

v(r) = ε exp(−r²/R²),

with ε > 0 and coil size R. Define

t = βε,   α = ρ ∫ βv d³r = π^(3/2) t ρR³.

High overlap is taken to mean the limit t → 0 at fixed α, in which ρR³ grows as 1/t. Evaluate the diagram in (3) to lowest order in t, and call the result b_f.

Solution. To lowest order f = −t exp(−r²/R²). Let x and z be the position vectors of points 3 and 4, measured from the midpoint of the roots. The five squared bond lengths add up to

r² + 2x² + 2z² + |x − z|² = r² + 3x² + 3z² − 2x·z.

For each Cartesian component the quadratic form has determinant 3·3 − 1 = 8, and the Gaussian integral is πR²/√8. The three components and the five factors −t give

b_f(r) = −(ρ²/2) t⁵ (πR²/√8)³ exp(−r²/R²) = −α²t³ exp(−r²/R²)/(32√2).   (8)

Problem 7. Ordering the diagrams at high overlap

Find the leading terms of h and b in powers of t at fixed α.

Solution. Each bond is of order t and each field point carries a factor ρ proportional to α/t. A diagram therefore starts at order αⁿ t^(m−n). A connected diagram on n + 2 points has m ≥ n + 1, with equality for trees. A tree has a single path from 1 to 2, so an admissible tree is a chain. Thus h = h₀ + O(t²), where h₀ is the sum of all chains with bonds −βv and is of order t.

Write ĥ(k) = ∫ h(r) exp(−ik·r) d³r for the Fourier transform and put q = kR/2. The transform of ρβv is α exp(−q²), so a chain of m bonds contributes [−α exp(−q²)]ᵐ to ρĥ₀. Summing over m ≥ 1,

ρĥ₀ = −φ(q),   φ(q) = α exp(−q²)/[1 + α exp(−q²)].   (9)

The geometric series converges for α < 1. As a premise, the coefficient of each power of t is continued analytically from small α to all α > 0, where (9) has no singularity at real q.

A skeleton with h-bonds is likewise of order t^(m−n), and (7) gives m − n ≥ n/2 + 2. For n ≥ 3 the integer m − n is at least 4, whereas the skeleton with n = 2 has m − n = 3. Hence

b = b₀ + O(t⁴),

where b₀ is the first term of (4) with h₀ on all five bonds. It is t³ times a function of α and r/R, and it reduces to b_f as α → 0, where h₀ → −βv.

Problem 8. Sign and size of the renormalised diagram

Show that b₀(0) ≤ b₀(r) ≤ 0 for all r, and reduce b₀(0) to a double integral.

Solution. Put root 1 at the origin and define P(x) = h₀(|x|) h₀(|x − r₂|). The integrand of b₀ is P(x) P(z) h₀(|x − z|), and Parseval's theorem gives

b₀(r) = (ρ²/2) ∫ ĥ₀(k) |P̂(k)|² d³k/(2π)³,

P̂(k) = ∫ ĥ₀(|k − k′|) ĥ₀(k′) exp(−ik′·r₂) d³k′/(2π)³.

By (9), ĥ₀ is negative, so b₀(r) ≤ 0. The product of the two transforms in P̂ is positive, so |P̂(k)| is largest when the phase factor is 1, as it is at r₂ = 0. Therefore

b₀(0) ≤ b₀(r) ≤ 0.   (10)

Let κ = 1/(π³ρR³) = t/(π^(3/2) α), so that d³k/(2π)³ = ρκ d³q. At r = 0 one has P̂ = (κ/ρ) φ∗φ, with the convolution taken in q. It follows that

h₀(0) = −κ ∫ φ d³q,   b₀(0) = −(κ³/2) ∫ φ (φ∗φ)² d³q.   (11)

In the convolution use the lengths p and w of the two wave vectors that add up to q. The volume element is (2π/q) p w dp dw, with |q − p| ≤ w ≤ q + p. An antiderivative of wφ(w) is −(1/2) ln[1 + α exp(−w²)]. Thus φ∗φ = πW(q)/q, where

W(q) = ∫₀^∞ p φ(p) ln[(1 + α exp(−(q − p)²))/(1 + α exp(−(q + p)²))] dp,

and (11) becomes

h₀(0) = −4πκ ∫₀^∞ q² φ(q) dq,   b₀(0) = −2π³κ³ ∫₀^∞ φ(q) W(q)² dq.   (12)

Problem 9. Strongly overlapping coils

Find the behaviour of b₀(0) as α → ∞. Then evaluate the leading terms for a model solution of coils with an assumed t = 0.5, at values of ρR³ from 1 to 64, and compare b₀ with the other terms of the closure.

Solution. Put q₀² = ln α and q = q₀u. Then φ = 1/[1 + exp(q₀²(u² − 1))], which tends to 1 for u < 1 and to 0 for u > 1. For q₀ ≥ 1 it is bounded by exp(1 − u²), so dominated convergence allows φ in (11) to be replaced by this step. With Ω = 4πq₀³/3, the overlap formula (6) gives φ∗φ ≃ Ωλ(u), where ≃ means that the ratio of the two sides tends to 1. Hence

h₀(0) ≃ −κΩ = −4t (ln α)^(3/2)/(3√π α),

b₀(0) ≃ K h₀(0)³,   K = (3/2) ∫₀¹ u² λ(u)² du = 0.1181.

The coefficient of t³ in b(0) thus falls in magnitude as (ln α)^(9/2)/α³, whereas that of the bare diagram (8) grows as α².

Equations (8) and (12) give the following leading terms in t for the model.

ρR³ | α | h₀(0) | b_f(0) | b₀(0)
1 | 2.78 | −0.287 | −0.0214 | −5.38 × 10⁻⁴
4 | 11.1 | −0.155 | −0.343 | −1.90 × 10⁻⁴
16 | 44.5 | −0.0682 | −5.48 | −2.35 × 10⁻⁵
64 | 178 | −0.0261 | −87.7 | −1.59 × 10⁻⁶

Down the table the bare diagram grows in magnitude and the renormalised diagram shrinks. Both are of order t³; they differ by the diagrams in which bonds of (3) are stretched into chains.

To compare b₀ with the other terms, write (2) as

c = −βv + [h − ln(1 + h)] + b.

The first term is of order t. The bracket is h₀²/2 + O(t³), of order t², and b is of order t³. Setting b = 0, which defines the hypernetted-chain closure, therefore leaves this relation unchanged through order t². At r = 0 the ratio of |b₀| to h₀²/2 is 0.0130 for ρR³ = 1 and 0.00466 for ρR³ = 64. For α → ∞ it becomes proportional to |h₀(0)| and tends to zero.

Finally, (10) and the inequality 1 − exp(b₀) ≤ |b₀| bound the leading bridge factor in (2) at every separation. For the model coils at ρR³ = 64, the factor exp(b₀(r)) does not exceed 1 and lies below 1 by at most |b₀(0)| = 1.59 × 10⁻⁶.